\section*{Second-order hyperfine shifts and the Fessenden splitting}

\subsection*{Statement}

An electron spin $S=1/2$ is coupled to equivalent nuclei, which have the same spin $I$ and the same isotropic coupling. With spins in units of $\hbar$ and the static field $B$ along $z$, the model Hamiltonian is
\begin{equation}\label{eq:ham}
\frac{H}{g\mu_B}=BS_z+a\,\mathbf S\cdot\mathbf K,\qquad \mathbf K=\sum_i\mathbf I_i .
\end{equation}
Here $a>0$ is the coupling in field units, and the model has no nuclear Zeeman term. The field is swept at a fixed frequency $\nu$, and $B_0=h\nu/(g\mu_B)$. Nuclear states are grouped into multiplets of total spin $K$ with projections $m=-K,\dots,K$. The line $(K,m)$ is the transition that becomes $|-,m\rangle\to|+,m\rangle$ as $a/B\to0$, where $\pm$ is the sign of $S_z$.

For $B_0>(2K+1)a$ this line lies at
\begin{equation}\label{eq:closed}
B_{K,m}=\frac{-am+\sqrt{a^2m^2+D\,(B_0^2-a^2\kappa^2)}}{D},
\end{equation}
with $\kappa=K+1/2$ and $D=1-a^2/(4B_0^2)$. For $a\ll B_0$ at fixed $K$,
\begin{equation}\label{eq:series}
B_{K,m}=B_0-am-\frac{a^2}{2B_0}\left[K(K+1)-m^2\right]-\frac{ma^3}{4B_0^2}+O\!\left(\frac{a^4}{B_0^3}\right).
\end{equation}
The second-order term lowers the resonance field for every $K>0$. For one nucleus, $K=I$. For several, the first-order line at $B_0-am$ has one component for each $K\ge|m|$ that occurs. This is the Fessenden splitting, with spacings
\begin{equation}\label{eq:split}
B_{K-1,m}-B_{K,m}=\frac{Ka^2}{B_0}+O\!\left(\frac{a^4}{B_0^3}\right),\qquad |m|\le K-1 .
\end{equation}
The two outermost lines belong to the largest $K$ alone and do not split. As $a/B_0\to0$, the relative intensity of a component is the number of multiplets with that $K$.

\subsection*{Proof}

Both $H$ and the microwave coupling, proportional to $S_x$, act within each nuclear multiplet, so the multiplets can be treated separately. In each of them the matrix element of $S_x$ for a line tends to $1/2$ as $a/B\to0$, which gives the intensity rule.

Since $\mathbf S\cdot\mathbf K=S_zK_z+(S_+K_-+S_-K_+)/2$, the total projection $M$ of $\mathbf S+\mathbf K$ is conserved. For $|M|<\kappa$ the states $|+,M-1/2\rangle$ and $|-,M+1/2\rangle$ form the block
\begin{equation}
\frac{H_M}{g\mu_B}=-\frac a4\,\mathbf 1+\frac12
\begin{pmatrix}B+aM & a\sqrt{\kappa^2-M^2}\\ a\sqrt{\kappa^2-M^2} & -(B+aM)\end{pmatrix}.
\end{equation}
Its eigenvalues are the Breit--Rabi levels
\begin{equation}\label{eq:levels}
\frac{E_\pm(M)}{g\mu_B}=-\frac a4\pm\frac{R_M}{2},\qquad R_M=\sqrt{B^2+2aMB+a^2\kappa^2}.
\end{equation}
For $B>a\kappa$, the unmixed states $|+,K\rangle$ and $|-,-K\rangle$ obey the same formula, as $E_+(\kappa)$ and $E_-(-\kappa)$. The resonance condition $h\nu=E_+(m+1/2)-E_-(m-1/2)$ reads
\begin{equation}\label{eq:res}
R_{m+1/2}+R_{m-1/2}=2B_0 .
\end{equation}
At $B=a\kappa$ the left side is at most $4a\kappa$, which is below $2B_0$ by the premise. It then increases without bound, so there is one solution with $B>a\kappa$.

Dividing $R_{m+1/2}^2-R_{m-1/2}^2=2aB$ by \eqref{eq:res} gives the difference of the two roots, and hence $R_{m\pm1/2}=B_0\pm aB/(2B_0)$. Averaging their squares and comparing with \eqref{eq:levels} yields
\begin{equation}
DB^2+2amB+a^2\kappa^2-B_0^2=0 ,
\end{equation}
whose positive root is \eqref{eq:closed}.

With $x=a/B_0$, expansion of the square root and of $1/D$ gives
\begin{equation}
\frac{B_{K,m}}{B_0}=\left[1-mx+\frac{x^2}{2}\left(m^2-\kappa^2-\frac14\right)\right]\left(1+\frac{x^2}{4}\right)+O(x^4).
\end{equation}
Using $\kappa^2-1/4=K(K+1)$ leads to \eqref{eq:series}. The cubic term does not depend on $K$ and cancels in \eqref{eq:split}.

\subsection*{The smallest models}

\paragraph{One proton: the shift.} The hydrogen atom has four spin states and $K=1/2$. The radicand in \eqref{eq:closed} is a perfect square, and
\begin{equation}\label{eq:one}
B_{1/2,\pm1/2}=2B_0\,\frac{B_0\mp a}{2B_0\mp a}.
\end{equation}
The two lines are separated by $a/D$, and their midpoint is
\begin{equation}
\bar B=B_0-\frac{a^2B_0}{4B_0^2-a^2}.
\end{equation}
To second order both lines therefore move down by $a^2/(4B_0)$ and keep the separation $a$, as \eqref{eq:series} requires.

\paragraph{Two protons: the splitting.} A splitting needs two values of $K$, and hence at least two nuclei. Two protons give eight spin states, built on a nuclear singlet and a triplet. Equation \eqref{eq:closed} becomes
\begin{equation}\label{eq:two}
B_{0,0}=B_0,\qquad
B_{1,0}=B_0\sqrt{\frac{4B_0^2-9a^2}{4B_0^2-a^2}},\qquad
B_{1,\pm1}=B_0\,\frac{2B_0\mp3a}{2B_0\mp a}.
\end{equation}
The singlet has no hyperfine interaction, whereas the terms $S_\pm K_\mp$ mix the triplet state $m=0$ with $m=\pm1$. The central line of the first-order $1:2:1$ pattern thus divides into two components, separated by
\begin{equation}
\delta=B_{0,0}-B_{1,0}=\frac{a^2}{B_0}+\frac{3a^4}{4B_0^3}+O\!\left(\frac{a^6}{B_0^5}\right),
\end{equation}
in agreement with \eqref{eq:split} for $K=1$.

\subsection*{Numerical example}

A model of a hydrogen atom trapped in quartz is given the assumed parameters $g=2$ and $a=50$~mT, and a model two-proton centre is given the same values. All results below belong to these models. At $\nu=9.5$~GHz, $B_0=339.38$~mT and $x=0.147$, so $B_0>(2K+1)a$ holds for every multiplet. The table lists resonance fields in mT, from \eqref{eq:series} cut after the first and the second order, and from \eqref{eq:one} and \eqref{eq:two}.

\begin{center}
\begin{tabular}{cccccc}
\hline
Protons & $K$ & $m$ & First order & Second order & Closed form\\
\hline
1 & $1/2$ & $+1/2$ & 314.38 & 312.54 & 312.39\\
1 & $1/2$ & $-1/2$ & 364.38 & 362.54 & 362.66\\
2 & $1$ & $+1$ & 289.38 & 285.69 & 285.40\\
2 & $1$ & $0$ & 339.38 & 332.01 & 331.89\\
2 & $0$ & $0$ & 339.38 & 339.38 & 339.38\\
2 & $1$ & $-1$ & 389.38 & 385.69 & 385.95\\
\hline
\end{tabular}
\end{center}

The midpoint of the hydrogen doublet lies 1.85 mT below $B_0$, against 1.84 mT at second order. Identifying it with $B_0$ would give an apparent $g$ factor $h\nu/(\mu_B\bar B)=2.0110$ in place of 2. For two protons the splitting is $\delta=7.49$~mT, against the second-order value $a^2/B_0=7.37$~mT; the fourth-order term contributes 0.12 mT.